\section*{Anticrossing signal of two decaying levels in a magnetic field}

\section{A signal without a crossing}

\textbf{Q.} You tune a singlet and a triplet level of an atom towards each other with a magnetic field and watch the fluorescence. A weak interaction couples them, so they repel and never meet. Why should the light change at all?

\textbf{A.} Because the interaction moves atoms from one level to the other before they decay. Far from the meeting point an atom excited to the singlet radiates as a singlet. Near it, the states of definite energy are mixtures, and the same atom may radiate as a triplet. The quantity to calculate is the net number of atoms transferred per unit time.

Call the uncoupled levels $a$ and $b$, with energies $E_a$, $E_b$ and $\omega=(E_a-E_b)/\hbar$. Let the coupling matrix element be $\hbar V$. The phase of $|b\rangle$ is free, and I choose it so that $V$ is real and positive. With energies measured from the mean of the two,
\begin{equation}
\frac{H}{\hbar}=\begin{pmatrix}\omega/2 & V\\ V & -\omega/2\end{pmatrix}.
\end{equation}
Its eigenvalues are $\pm\frac12\sqrt{\omega^2+4V^2}$, so the smallest gap is $2V$, at $\omega=0$.

\textbf{Q.} That matrix conserves probability. Your levels decay.

\textbf{A.} Let the populations decay at rates $\gamma_a$ and $\gamma_b$ to levels outside the pair, with no cascade from one member to the other. A population decaying as $e^{-\gamma t}$ has an amplitude decaying as $e^{-\gamma t/2}$. The amplitudes therefore obey $\dot c=Kc$, with
\begin{equation}
K=-\frac{iH}{\hbar}-\frac12\begin{pmatrix}\gamma_a&0\\0&\gamma_b\end{pmatrix}.
\end{equation}
Under steady excitation, let $F$ be the density matrix created per unit time. Atoms created a time $\tau$ ago now contribute $e^{K\tau}Fe^{K^\dagger\tau}$. Summing over ages gives
\begin{align}
\rho&=\int_0^\infty e^{K\tau}Fe^{K^\dagger\tau}\,d\tau,\\
K\rho+\rho K^\dagger&=\int_0^\infty\frac{d}{d\tau}\left(e^{K\tau}Fe^{K^\dagger\tau}\right)d\tau=-F .
\end{align}
The upper limit vanishes because everything decays; the lower limit gives $-F$.

\section{The flow between the levels}

\textbf{Q.} What do you put in $F$? If excitation prepares a superposition, I expect interference.

\textbf{A.} So do I, and I keep that possibility open. Let $F_{aa}=r_a$, $F_{bb}=r_b$, $F_{ab}=f$ and $F_{ba}=f^*$. Write $N_a=\rho_{aa}$, $N_b=\rho_{bb}$ and $\Gamma=(\gamma_a+\gamma_b)/2$. The $aa$ element of the balance is
\begin{equation}
0=r_a-\gamma_aN_a-iV(\rho_{ba}-\rho_{ab}).
\end{equation}
Since $\rho_{ba}=\rho_{ab}^*$, the bracket is $-2i\,\mathrm{Im}\,\rho_{ab}$, and the last term is $-2V\,\mathrm{Im}\,\rho_{ab}$. In the $bb$ element the bracket is reversed and the sign changes. Hence
\begin{equation}
\gamma_aN_a=r_a-J,\qquad \gamma_bN_b=r_b+J,\qquad J=2V\,\mathrm{Im}\,\rho_{ab}.
\label{eq:balance}
\end{equation}
So $J$ is the net flow from $a$ to $b$. For the $ab$ element,
\begin{align}
(K\rho)_{ab}&=\left(-\frac{i\omega}{2}-\frac{\gamma_a}{2}\right)\rho_{ab}-iVN_b,\\
(\rho K^\dagger)_{ab}&=iVN_a+\left(-\frac{i\omega}{2}-\frac{\gamma_b}{2}\right)\rho_{ab}.
\end{align}
Adding these and $f$, and setting the sum to zero, gives
\begin{equation}
(\Gamma+i\omega)\rho_{ab}=iV(N_a-N_b)+f .
\label{eq:coh}
\end{equation}

Take first $f=0$. Multiplying numerator and denominator by $\Gamma-i\omega$,
\begin{equation}
\rho_{ab}=V(N_a-N_b)\frac{\omega+i\Gamma}{\omega^2+\Gamma^2},
\qquad
J=\frac{2V^2\Gamma}{\omega^2+\Gamma^2}(N_a-N_b).
\label{eq:rate}
\end{equation}

\textbf{Q.} Then you are finished: a Lorentzian of half width $\Gamma$. The coupling sets the height and the decay sets the width.

\textbf{A.} That would be right if $N_a-N_b$ were fixed. But the flow drains the fuller level and fills the emptier one, most strongly at the centre. From Eq.~\eqref{eq:balance},
\begin{align}
N_a-N_b&=\frac{r_a-J}{\gamma_a}-\frac{r_b+J}{\gamma_b}
=D-J\left(\frac1{\gamma_a}+\frac1{\gamma_b}\right)\nonumber\\
&=D-\frac{2\Gamma}{\gamma_a\gamma_b}J,
\qquad D=\frac{r_a}{\gamma_a}-\frac{r_b}{\gamma_b}.
\label{eq:feedback}
\end{align}
Here $D$ is the population difference without coupling. Insert this in Eq.~\eqref{eq:rate}, multiply by $\omega^2+\Gamma^2$, and collect the terms in $J$:
\begin{align}
J(\omega^2+\Gamma^2)&=2V^2\Gamma D-\frac{4V^2\Gamma^2}{\gamma_a\gamma_b}J,\\
J\left[\omega^2+\Gamma^2(1+s)\right]&=2V^2\Gamma D,
\qquad s=\frac{4V^2}{\gamma_a\gamma_b}.
\end{align}
Define $W=\Gamma\sqrt{1+s}$. At $\omega=0$, using $V^2=s\gamma_a\gamma_b/4$,
\begin{equation}
J_0=\frac{2V^2D}{\Gamma(1+s)}
=\frac{\gamma_a\gamma_bD}{2\Gamma}\,\frac{s}{1+s}
=\frac{r_a\gamma_b-r_b\gamma_a}{\gamma_a+\gamma_b}\,\frac{s}{1+s}.
\label{eq:height}
\end{equation}
The line is therefore
\begin{equation}
J(\omega)=J_0\frac{W^2}{\omega^2+W^2},\qquad
2W=(\gamma_a+\gamma_b)\sqrt{1+\frac{4V^2}{\gamma_a\gamma_b}} .
\label{eq:result}
\end{equation}
It is still a Lorentzian, but its full width $2W$ contains the coupling. The extra breadth is saturation: the centre is held down by the reduced population difference, while the wings are less affected.

\textbf{Q.} A spectrometer records neither $J$ nor $\omega$.

\textbf{A.} Let $\eta_a$ and $\eta_b$ be the probabilities that a decay of $a$ or $b$ is recorded, including branching and detector efficiency. If the two emissions do not interfere, the recorded rate is $\eta_a(r_a-J)+\eta_b(r_b+J)$, and its change due to coupling is $(\eta_b-\eta_a)J$. Let $a$ be the singlet and $b$ the triplet. Singlet light alone shows a dip if $J_0>0$; triplet light alone shows a peak. Equal efficiencies show nothing, because the total decay rate remains $r_a+r_b$. With $f=0$, there is also no signal if $D=0$, however strong the coupling.

For the field axis, suppose $\omega$ is linear in $B$ across the line, while $V$ and the decay rates are constant there. Then $\omega=(d\omega/dB)(B-B_0)$, and the full width in field is $2W/|d\omega/dB|$.

\section{Limits and failures}

\textbf{Q.} For strong coupling, surely the width becomes the gap $2V$.

\textbf{A.} No. For $s\gg1$, replace $\sqrt{1+s}$ by $\sqrt s$:
\begin{equation}
2W\to\frac{2V(\gamma_a+\gamma_b)}{\sqrt{\gamma_a\gamma_b}}\ge4V.
\label{eq:strong}
\end{equation}
The inequality holds because $\gamma_a+\gamma_b\ge2\sqrt{\gamma_a\gamma_b}$. The gap is an energy difference at one field; the width says how far the levels can be detuned before transfer falls to half. Equal decay rates make this visible. An atom starting in $a$ oscillates between the levels, and its probability of being in $b$, averaged over many oscillations, is $\frac12\,4V^2/(\omega^2+4V^2)$. This is halved at $\omega=\pm2V$, so the full width is $4V$.

In the opposite limit, $s\ll1$, the full width tends to $\gamma_a+\gamma_b$ and $J_0\to2V^2D/\Gamma$. The height then carries the information about $V$, and the width hardly any. When $s$ is not small, Eq.~\eqref{eq:result} can be inverted:
\begin{equation}
V=\frac12\sqrt{\gamma_a\gamma_b\left(\frac{W^2}{\Gamma^2}-1\right)} .
\label{eq:invert}
\end{equation}

\textbf{Q.} Collisions may scramble the phase without emptying either level. Does that spoil the Lorentzian?

\textbf{A.} Not if they add a constant rate $\gamma_c$ to the decay of $\rho_{ab}$. Replace $\Gamma$ in Eq.~\eqref{eq:coh} by $\Gamma'=\Gamma+\gamma_c$, but leave the population balance alone. Then $J(\omega^2+\Gamma'^2)=2V^2\Gamma'(N_a-N_b)$, and Eq.~\eqref{eq:feedback} gives
\begin{equation}
J\left[\omega^2+\Gamma'^2+s\Gamma\Gamma'\right]=2V^2\Gamma'D .
\end{equation}
The shape survives, but the half width is now $\sqrt{\Gamma'^2+s\Gamma\Gamma'}$. Equation~\eqref{eq:result} needs $\gamma_c=0$.

\textbf{Q.} And the interference you postponed?

\textbf{A.} That can change the shape. With $\gamma_c=0$ and $f\ne0$, Eq.~\eqref{eq:coh} gives
\begin{equation}
J(\omega^2+\Gamma^2)=2V\left[V\Gamma(N_a-N_b)+\Gamma\,\mathrm{Im}f-\omega\,\mathrm{Re}f\right],
\end{equation}
because $\mathrm{Im}[f(\Gamma-i\omega)]=\Gamma\,\mathrm{Im}f-\omega\,\mathrm{Re}f$. The same elimination of $N_a-N_b$ yields
\begin{equation}
J=\frac{2V\left[V\Gamma D+\Gamma\,\mathrm{Im}f-\omega\,\mathrm{Re}f\right]}{\omega^2+W^2}.
\end{equation}
The last term is odd in $\omega$: a dispersive curve added to the Lorentzian. If $f$ is purely imaginary this term vanishes, and only the height of the Lorentzian changes.

Interference in detection has a similar effect. For $f=0$, dividing $J$ by the factor multiplying $N_a-N_b$ in Eq.~\eqref{eq:rate} gives $N_a-N_b=D(\omega^2+\Gamma^2)/(\omega^2+W^2)$. Hence
\begin{equation}
\mathrm{Re}\,\rho_{ab}=\frac{VD\omega}{\omega^2+W^2}.
\end{equation}
If both levels emit into the same final state and polarization, the recorded light can contain this term.

\textbf{Q.} Why may helium-like atoms ignore both effects?

\textbf{A.} Because of spin. Light acting on a singlet ground state creates the bare singlet, if mixing in the other levels is neglected and the excitation spectrum is broad compared with the anticrossing. A narrow spectrum would select the mixed energy states, and a constant $F$ would not describe it. Electron impact can also fill the triplet by exchange. With unpolarized electrons and spin-independent forces during a short collision, no spin direction is preferred, so no coherence between total spins 0 and 1 is produced. In emission, if singlet--triplet mixing of the final states is negligible too, the singlet goes to singlet final states and the triplet to triplet ones. These are orthogonal, so their light does not interfere.

\section{Singlet and triplet D states}

\textbf{Q.} But if spin separates the two levels so well, what couples them?

\textbf{A.} Spin--orbit interaction. Consider an $s$ core electron and an outer electron with $l=2$. In frequency units, with dimensionless angular momenta, take
\begin{equation}
\frac{H}{h}=\Delta P_S+\zeta\,\mathbf l\cdot\mathbf s_2+\frac{\mu_BB}{h}(l_z+g_sS_z).
\end{equation}
Here $P_S$ projects on the singlet, which lies $\Delta$ above the triplet, $\mathbf s_2$ is the outer spin, and $\mathbf S$ is the total spin. Spin--orbit coupling acts on one electron's spin, not symmetrically on both, and can therefore change the total spin.

It conserves $M=m_L+m_S$. The singlet with $m_L=M$ meets the triplet with $m_S=1$ and $m_L=M-1$:
\begin{equation}
|S\rangle=|M\rangle\frac{|{\uparrow\downarrow}\rangle-|{\downarrow\uparrow}\rangle}{\sqrt2},
\qquad |T\rangle=|M-1\rangle|{\uparrow\uparrow}\rangle ,
\end{equation}
where the second arrow is the outer spin. In $\mathbf l\cdot\mathbf s_2=l_zs_{2z}+\frac12(l_+s_{2-}+l_-s_{2+})$, the term $\frac12l_+s_{2-}$ connects them. The orbital factor is $\sqrt{l(l+1)-M(M-1)}=\sqrt{(l+M)(l-M+1)}$, and the spin overlap is $1/\sqrt2$. Thus
\begin{equation}
\frac{V_M}{2\pi}=\frac{\zeta}{2\sqrt2}\sqrt{(l+M)(l-M+1)} .
\end{equation}
The diagonal energies, in frequency units, are
\begin{align}
\frac{E_S}{h}&=\Delta+\frac{\mu_BB}{h}M,\\
\frac{E_T}{h}&=\frac{\mu_BB}{h}(M-1+g_s)+\frac{\zeta(M-1)}2 .
\end{align}
The singlet has no diagonal spin--orbit term because its outer spin is up and down with equal probability. Setting the energies equal gives
\begin{equation}
B_M=\frac{\Delta-\zeta(M-1)/2}{\beta},\qquad
\beta=\frac{(g_s-1)\mu_B}{h}.
\end{equation}
Both $m_L$ values must lie between $-2$ and $2$, so $M=-1,0,1,2$. Axial symmetry of the atom, field and excitation keeps different $M$ independent.

\textbf{Q.} You have dropped the other triplet states. And is this really helium?

\textbf{A.} At the crossing, the other triplet states with the same $M$ lie about $\Delta$ or $2\Delta$ away, so their admixtures are of order $\zeta/\Delta$, and their shifts of order $\zeta^2/\Delta$. The two-level treatment needs $\zeta\ll\Delta$. As for helium, the model has its singlet--triplet structure but omits spin--other-orbit and spin--spin interactions and the diamagnetic shift. It does not predict helium's line positions or couplings.

\section{Reading a numerical line}

\textbf{Q.} Give me numbers in which saturation matters.

\textbf{A.} Choose model values $\Delta=50$~GHz, $\zeta=20$~MHz, $\gamma_a/2\pi=8$~MHz for the singlet and $\gamma_b/2\pi=10$~MHz for the triplet. The lifetimes are 19.9 and 15.9~ns. Let the relative filling rates be $r_a=1$ and $r_b=0.25$. For $M=0$,
\begin{align}
\frac{V}{2\pi}&=\frac{20\sqrt6}{2\sqrt2}=17.32\ \text{MHz},&
s&=\frac{4(17.32)^2}{8\times10}=15,\\
\frac{2W}{2\pi}&=(8+10)\sqrt{16}=72\ \text{MHz},&
J_0&=\frac{10-0.25\times8}{18}\,\frac{15}{16}=0.4167 .
\end{align}
With $g_s=2.00232$ and $\mu_B/h=13.9962$~GHz/T, the slope is $\beta=14.029$~GHz/T. The crossing is at $50.010/14.029=3.565$~T, and the full width is 5.13~mT.

Decay alone would give 18~MHz, or 1.28~mT. The strong-coupling expression \eqref{eq:strong} gives 69.7~MHz, already close to 72~MHz, whereas the minimum gap is 34.6~MHz.

At the centre the singlet decay rate falls from 1 to 0.583, by 41.7\%, and the triplet rate rises from 0.25 to 0.667, by 167\%. The percentages differ because the same flow is compared with different starting rates. At a detuning of 36~MHz, half the full width, the flow is 0.208, half its peak. At 144~MHz it is still 0.0245, about 6\% of the peak, so a background taken there would not be free of signal. Raising $V$ without limit would increase the peak flow only to 0.444: by Eq.~\eqref{eq:height}, the factor $s/(1+s)$ is already 15/16.

\textbf{Q.} There are four values of $M$. Would I see four lines?

\textbf{A.} Not here. Neighbouring crossings are separated by $\zeta/2=10$~MHz, or about 0.7~mT, much less than their widths. The table compares the two-level widths with a numerical solution of $K\rho+\rho K^\dagger=-F$ in the space of all singlet and triplet D states. In that solution only the singlet is filled; the width does not depend on the filling rates in Eq.~\eqref{eq:result}.

\begin{center}
\begin{tabular}{rcccc}
$M$ & $V_M/2\pi$ & $B_M$ & width, Eq.~\eqref{eq:result} & width, all states\\
 & (MHz) & (T) & (MHz) & (MHz)\\
$-1$ & 14.14 & 3.5656 & 59.70 & 59.71\\
$0$ & 17.32 & 3.5648 & 72.00 & 72.00\\
$1$ & 17.32 & 3.5641 & 72.00 & 71.99\\
$2$ & 14.14 & 3.5634 & 59.70 & 59.68
\end{tabular}
\end{center}

The widths agree to about 0.02~MHz, as suits the small ratio $\zeta/\Delta=4\times10^{-4}$. With the singlet sublevels filled equally, the triplet sublevels either empty or filled equally, and equal detection efficiencies for all $M$, the sum of the four signals has a full width of 77.6~MHz, or 5.53~mT.

\textbf{Q.} So if I took the width of that sum for the width of one line, I would obtain the wrong coupling.

\textbf{A.} Yes. Putting 77.6~MHz into Eq.~\eqref{eq:invert} gives
\begin{equation}
\frac{V}{2\pi}=\frac12\sqrt{80\left[\left(\frac{77.6}{18}\right)^2-1\right]}\ \text{MHz}\approx18.8\ \text{MHz},
\end{equation}
larger than any of the four couplings. The displacement of the centres has been mistaken for coupling. A sum of displaced Lorentzians is not itself a Lorentzian; the fit should use four, with their spacings and widths calculated from one $\zeta$ and the known decay rates. The same quantities fix the relative heights if all $M$ are filled and detected equally; otherwise the filling rates and the polarization dependence of the detection must be included. Twelve independent centres, widths and heights would be poorly determined, because the lines overlap so strongly.
